# Apparent resistivity of an obliquely cut CuAlO2 crystal: test program

```python
# Result under test: a uniaxial crystal (CuAlO2) with resistivity rho_ab in the
# plane and A*rho_ab along c, A = 25, is contacted along x at 45 degrees to c.
# Apparent resistivity R*W*t/L, in units of rho_ab, is called the factor f:
#   long bar  (L >> W): f -> 13          wide plate (L << W): f -> 25/13 = 1.92
# L = contact distance (x), W = width in the plane of c and x (y), t = depth (z).
# The check solves div(sigma grad V) = 0 in the L x W rectangle by bilinear
# finite elements, with equipotential ends and insulating sides.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.sparse import coo_matrix, kron
from scipy.sparse.linalg import spsolve

A = 25.0
THETA = np.pi / 4


def bar_factor(theta, ratio):
    return np.sin(theta)**2 + ratio * np.cos(theta)**2


def plate_factor(theta, ratio):
    return 1 / (np.sin(theta)**2 + np.cos(theta)**2 / ratio)


def conductivity(theta, ratio):
    """Tensor in sample axes, from rotating the principal-axis tensor."""
    c, s = np.cos(theta), np.sin(theta)
    to_sample = np.array([[c, -s, 0], [s, c, 0], [0, 0, 1]])
    return to_sample @ np.diag([1 / ratio, 1, 1]) @ to_sample.T


def graded_nodes(size, other):
    """Nodes crowded at both ends, where the corner fields are singular."""
    if size > 6 * other:
        end = 2.5 * other * np.linspace(0, 1, 91)**2.5
        middle = np.linspace(end[-1], size - end[-1], 13)[1:-1]
        return np.concatenate([end, middle, size - end[::-1]])
    half = 0.5 * size * np.linspace(0, 1, 61)**2.5
    return np.concatenate([half, size - half[-2::-1]])


def line_matrices(nodes):
    """Integrals of u'v', uv and u'v for piecewise linear functions."""
    h = np.diff(nodes)
    left = np.arange(len(h))
    one = np.ones_like(h)

    def assemble(block):
        rows, cols, vals = [], [], []
        for i in range(2):
            for j in range(2):
                rows.append(left + i)
                cols.append(left + j)
                vals.append(block[i][j])
        return coo_matrix((np.concatenate(vals),
                           (np.concatenate(rows), np.concatenate(cols))),
                          shape=(len(nodes), len(nodes))).tocsr()

    stiff = assemble([[1 / h, -1 / h], [-1 / h, 1 / h]])
    mass = assemble([[h / 3, h / 6], [h / 6, h / 3]])
    mixed = assemble([[-one / 2, -one / 2], [one / 2, one / 2]])
    return stiff, mass, mixed


def solve_sample(aspect, sigma):
    """Factor f and potential for L/W = aspect, with W = 1 and unit voltage."""
    x, y = graded_nodes(aspect, 1.0), graded_nodes(1.0, aspect)
    kx, mx, cx = line_matrices(x)
    ky, my, cy = line_matrices(y)
    system = (sigma[0, 0] * kron(kx, my) + sigma[1, 1] * kron(mx, ky)
              + sigma[0, 1] * (kron(cx, cy.T) + kron(cx.T, cy))).tocsr()
    ny, total = len(y), len(x) * len(y)
    v = np.zeros(total)
    v[:ny] = 1.0
    inner = system[ny:total - ny]
    rhs = -(inner[:, :ny] @ v[:ny])
    v[ny:total - ny] = spsolve(inner[:, ny:total - ny].tocsc(), rhs)
    conductance = v @ (system @ v)
    return 1 / (aspect * conductance), x, y, v.reshape(len(x), ny)


# Imposed current or imposed field in the full tensor, at several angles
for angle in np.radians([10, 30, 45, 75]):
    s3 = conductivity(angle, A)
    field = np.linalg.solve(s3, np.array([1.0, 0, 0]))
    assert abs(field[0] - bar_factor(angle, A)) < 1e-10
    assert abs(1 / s3[0, 0] - plate_factor(angle, A)) < 1e-10

sigma = conductivity(THETA, A)
rho = np.linalg.inv(sigma)
f_bar, f_plate = bar_factor(THETA, A), plate_factor(THETA, A)
assert abs(f_bar - 13) < 1e-10 and abs(f_plate - 25 / 13) < 1e-10

f, sol = {}, {}
for aspect in (20.0, 10.0, 1.0, 0.1, 0.05):
    f[aspect], *sol[aspect] = solve_sample(aspect, sigma)

# Added resistance per added length, added conductance per added width
slope_bar = (20 * f[20.0] - 10 * f[10.0]) / 10
slope_plate = 10 / (20 / f[0.05] - 10 / f[0.1])
assert abs(slope_bar / f_bar - 1) < 2e-3
assert abs(slope_plate / f_plate - 1) < 2e-3

# Two-sided bounds for finite samples
for a in (10.0, 20.0):
    assert 13 - 12 / a < f[a] < 13
    assert 25 / 13 < f[1 / a] < 25 / (13 - 12 / a)

# Duality: exchange of contacts and insulating sides (mesh error below 2 %)
assert abs(f[20.0] * f[0.05] / A - 1) < 0.01
assert abs(f[10.0] * f[0.1] / A - 1) < 0.01
assert abs(f[1.0] / 5 - 1) < 0.02
tilted = conductivity(np.radians(30), A)
exchanged = tilted[np.ix_([1, 0, 2], [1, 0, 2])]
f_tilted = solve_sample(2.0, tilted)[0]
f_exchanged = solve_sample(0.5, exchanged)[0]
assert abs(f_tilted * f_exchanged / A - 1) < 0.02

# Interior of the long bar: edge probes and transverse voltage
x, y, v = sol[20.0]
edge_drop = np.interp(5, x, v[:, 0]) - np.interp(15, x, v[:, 0])
f_edge = edge_drop / 10 * 20 * f[20.0]       # field / current density
v_low, v_high = np.interp(10, x, v[:, 0]), np.interp(10, x, v[:, -1])
transverse = v_low - v_high                   # fraction of applied voltage
field_ratio = transverse / (edge_drop / 10)
assert abs(f_edge / f_bar - 1) < 2e-3
assert abs(field_ratio - 12 / 13) < 2e-3
# Interior of the wide plate: the field is uniform and normal to the contacts
xp, yp, vp = sol[0.05]
mid = np.argmin(abs(yp - 0.5))
assert np.max(abs(vp[:, mid] - (1 - xp / 0.05))) < 1e-3
assert abs(sigma[1, 0] / sigma[0, 0] + 12 / 13) < 1e-10

# Worked example: rough typical CuAlO2 values, lengths in micrometres
holes, mobility = 1e17, 3.0                   # cm^-3, cm^2/Vs
long_um, short_um, volts = 1000.0, 50.0, 0.1
rho_ab = 1 / (const.e * holes * mobility)     # ohm cm
cm = 1e-4
bar_geometry = long_um / short_um**2 / cm     # L/(W t), 1/cm
plate_geometry = short_um / long_um**2 / cm
r_bar_ideal = f_bar * rho_ab * bar_geometry
r_bar = f[20.0] * rho_ab * bar_geometry
r_plate_ideal = f_plate * rho_ab * plate_geometry
r_plate = f[0.05] * rho_ab * plate_geometry
end_loss = 20 * (1 - f[20.0] / f_bar)
assert abs(end_loss - 10 * (1 - f[10.0] / f_bar)) < 0.02

# Neglected effects
one_deg = np.radians(1)
cut_bar = 100 * (bar_factor(THETA - one_deg, A) / f_bar - 1)
cut_plate = 100 * (plate_factor(THETA - one_deg, A) / f_plate - 1)
contact = 1e-3                                # ohm cm^2, assumed
contact_bar = 100 * 2 * contact / (short_um * cm)**2 / r_bar
contact_plate = 100 * 2 * contact / (long_um * cm)**2 / r_plate
eps_r, bending = 10.0, 0.5                    # assumed; bending in V
eps = eps_r * const.epsilon_0
charge = const.e * holes * 1e6
depletion = np.sqrt(2 * eps * bending / charge)
potential = quad(lambda s: charge * (depletion - s) / eps, 0, depletion)[0]
assert abs(potential / bending - 1) < 1e-8
depletion_loss = 100 * (1 - (1 - 2 * depletion / (short_um * 1e-6))**2)
hop_nm, temp, hot = 0.57, 300.0, 350.0
k_ev = const.k / const.e
field_vcm = volts / (short_um * cm)
hop_ratio = field_vcm * 100 * hop_nm * 1e-9 / (k_ev * temp)
barrier_mev = 10.0                            # assumed extra c-axis barrier
A_hot = A * np.exp(barrier_mev * 1e-3 / k_ev * (1 / hot - 1 / temp))

print(f"Anisotropy rho_c/rho_ab: {A:.0f}; angle to c: {np.degrees(THETA):.0f} deg")
print(f"rho_xx, rho_xy (units of rho_ab): {rho[0,0]:.2f}, {rho[0,1]:.2f}")
print(f"sigma_xx, sigma_xy (units of sigma_ab): {sigma[0,0]:.2f}, {sigma[0,1]:.2f}")
print(f"Ideal factor, long bar: {f_bar:.3f}")
print(f"Ideal factor, wide plate: {f_plate:.3f}")
print("Finite-element factors f for finite samples:")
for a in (20.0, 10.0, 1.0, 0.1, 0.05):
    print(f"  L/W = {a:g}: f = {f[a]:.2f}")
print(f"Bounds on f at L/W = 20: {13 - 12/20:.2f} to {f_bar:.2f}")
print(f"Bounds on f at L/W = 0.05: {f_plate:.3f} to {25/(13 - 12/20):.3f}")
print(f"Factor from added bar length: {slope_bar:.3f}")
print(f"Factor from added plate width: {slope_plate:.3f}")
print(f"Product f(20) f(1/20): {f[20.0]*f[0.05]:.2f}")
print(f"Product at 30 deg, L/W = 2, sides exchanged: {f_tilted*f_exchanged:.2f}")
print(f"Factor from probes on one edge of bar: {f_edge:.3f}")
print(f"Transverse/longitudinal field in bar: {field_ratio:.4f}")
print(f"Two-contact end loss of long bar: {end_loss:.2f} W")
print(f"L/W for 1 % end error in bar: {100*end_loss:.0f}")
print(f"Hole density: {holes:.0e} cm^-3; in-plane mobility: {mobility:.1f} cm2/Vs")
print(f"c-axis mobility: {mobility/A:.2f} cm2/Vs")
print(f"In-plane resistivity: {rho_ab:.1f} ohm cm")
print(f"Bar: {long_um:.0f} x {short_um:.0f} x {short_um:.0f} um")
print(f"Plate: {long_um:.0f} x {long_um:.0f} um, thickness {short_um:.0f} um")
print(f"Crystal height along c needed: {(long_um+short_um)/np.sqrt(2):.0f} um")
print(f"Ideal apparent resistivity, bar: {f_bar*rho_ab:.0f} ohm cm")
print(f"Ideal apparent resistivity, plate: {f_plate*rho_ab:.1f} ohm cm")
print(f"Bar resistance, ideal / finite: {r_bar_ideal/1e3:.0f} / {r_bar/1e3:.0f} kohm")
print(f"Plate resistance, ideal / finite: {r_plate_ideal:.2f} / {r_plate:.2f} ohm")
print(f"Finite-shape change, bar: {100*(f[20.0]/f_bar-1):.1f} %")
print(f"Finite-shape change, plate: {100*(f[0.05]/f_plate-1):.1f} %")
print(f"Applied voltage: {volts:.1f} V")
print(f"Transverse voltage across bar: {1e3*volts*transverse:.2f} mV")
print(f"Cut at 44 deg, change for bar: {cut_bar:.1f} %")
print(f"Cut at 44 deg, change for plate: {cut_plate:.1f} %")
print(f"Assumed contact resistivity: {contact:.0e} ohm cm2")
print(f"Contact share, bar: {contact_bar:.3f} %; plate: {contact_plate:.2f} %")
print(f"Assumed permittivity {eps_r:.0f}, surface band bending {bending:.1f} V")
print(f"Depletion depth: {depletion*1e9:.0f} nm; bar area lost: {depletion_loss:.2f} %")
print(f"Field in plate: {field_vcm:.0f} V/cm; rough hop length: {hop_nm:.2f} nm")
print(f"Energy per hop / kT at {temp:.0f} K: {hop_ratio:.1e}")
print(f"Assumed extra c-axis barrier: {barrier_mev:.0f} meV")
print(f"Anisotropy at {hot:.0f} K: {A_hot:.1f}")
print(f"Bar factor at {hot:.0f} K: {bar_factor(THETA, A_hot):.2f}")
print(f"Plate factor at {hot:.0f} K: {plate_factor(THETA, A_hot):.3f}")
print("PASS")
```

Running it gives:

```
Anisotropy rho_c/rho_ab: 25; angle to c: 45 deg
rho_xx, rho_xy (units of rho_ab): 13.00, 12.00
sigma_xx, sigma_xy (units of sigma_ab): 0.52, -0.48
Ideal factor, long bar: 13.000
Ideal factor, wide plate: 1.923
Finite-element factors f for finite samples:
  L/W = 20: f = 12.58
  L/W = 10: f = 12.17
  L/W = 1: f = 4.99
  L/W = 0.1: f = 2.05
  L/W = 0.05: f = 1.99
Bounds on f at L/W = 20: 12.40 to 13.00
Bounds on f at L/W = 0.05: 1.923 to 2.016
Factor from added bar length: 13.000
Factor from added plate width: 1.923
Product f(20) f(1/20): 25.00
Product at 30 deg, L/W = 2, sides exchanged: 24.97
Factor from probes on one edge of bar: 13.000
Transverse/longitudinal field in bar: 0.9231
Two-contact end loss of long bar: 0.64 W
L/W for 1 % end error in bar: 64
Hole density: 1e+17 cm^-3; in-plane mobility: 3.0 cm2/Vs
c-axis mobility: 0.12 cm2/Vs
In-plane resistivity: 20.8 ohm cm
Bar: 1000 x 50 x 50 um
Plate: 1000 x 1000 um, thickness 50 um
Crystal height along c needed: 742 um
Ideal apparent resistivity, bar: 270 ohm cm
Ideal apparent resistivity, plate: 40.0 ohm cm
Bar resistance, ideal / finite: 1082 / 1047 kohm
Plate resistance, ideal / finite: 20.00 / 20.66 ohm
Finite-shape change, bar: -3.2 %
Finite-shape change, plate: 3.3 %
Applied voltage: 0.1 V
Transverse voltage across bar: 4.77 mV
Cut at 44 deg, change for bar: 3.2 %
Cut at 44 deg, change for plate: 3.3 %
Assumed contact resistivity: 1e-03 ohm cm2
Contact share, bar: 0.008 %; plate: 0.97 %
Assumed permittivity 10, surface band bending 0.5 V
Depletion depth: 74 nm; bar area lost: 0.59 %
Field in plate: 20 V/cm; rough hop length: 0.57 nm
Energy per hop / kT at 300 K: 4.4e-05
Assumed extra c-axis barrier: 10 meV
Anisotropy at 350 K: 23.7
Bar factor at 350 K: 12.33
Plate factor at 350 K: 1.919
PASS
```
